\section*{Saturation of the electron gas beneath a hole gas in GaN/AlGaN/GaN}

\section{What fails without a hole gas}

A GaN cap on an AlGaN/GaN heterostructure depletes the electron gas below it. If the only mobile charges are electrons, this continues as the cap thickens. For the structure computed in Section 5, a calculation with holes left out gives an electron density of $2.86\times10^{12}\,\mathrm{cm^{-2}}$ under an 80 nm cap, while the GaN valence edge at the upper interface of the barrier lies about 1.6 eV above the Fermi level. In equilibrium such states cannot remain full of electrons. Holes collect there, and the same calculation with holes admitted gives $5.95\times10^{12}\,\mathrm{cm^{-2}}$. The theorem below gives the density at which the depletion stops.

\section{Setting and theorem}

Let $z$ increase from the surface $z=0$ into the crystal. A GaN cap fills $0<z<t$, an AlGaN barrier fills $t<z<t+d$, and a GaN buffer lies below. The permittivities are $\varepsilon_c$ in GaN and $\varepsilon_b$ in the barrier. For metal-polar growth, the difference in polarization places bound charge $-\sigma$ per area at the upper interface and $+\sigma$ at the lower one, with $\sigma>0$. Cap and buffer have the same polarization.

Electrons of sheet density $n$ gather at the lower interface and holes of sheet density $p$ at the upper one. Either gas may leak into the barrier, but not through it. There is no other charge inside the crystal, and the field vanishes deep in the buffer.

Let $U(z)=-e\phi(z)$ be the electron potential energy, with $e>0$ and its zero chosen so that $U$ is the conduction edge in GaN. It is continuous through the barrier, where the conduction edge is $U$ plus an offset. The GaN valence edge is $U-E_g$, with $E_g$ the gap of GaN in joules. The electron Fermi level is the zero of energy, and the surface is pinned at $U(0)=\varphi_B<E_g$. Write $U_1=U(t)$, $U_2=U(t+d)$ and
\begin{equation}
\Delta_e=-U_2,\qquad \Delta_h=U_1-E_g .
\label{deltas}
\end{equation}
These are the depths of the Fermi level inside the conduction band at the lower interface and inside the valence band at the upper one, both taken on the GaN side.

\paragraph{Theorem.} Let the two gases share one Fermi level. Then
\begin{equation}
n=\frac{\sigma}{e}-\frac{\varepsilon_b\,(E_g+\Delta_e+\Delta_h)}{e^2d}+\frac{M_e+M_h}{d},
\label{full}
\end{equation}
where $M_e$ and $M_h$ are the first moments of the leaked electrons and holes, each measured from its own interface. When both gases are present and their confinement energies, Fermi energies and leakage are neglected,
\begin{equation}
n_{\rm sat}=\frac{\sigma}{e}-\frac{\varepsilon_bE_g}{e^2d},
\label{sat}
\end{equation}
which depends on neither the cap thickness nor the surface barrier.

Here $\sigma/e$ is the polarization density, a number per area. The permittivity is that of the barrier, but the gap is that of GaN.

\section{Proof}

\paragraph{Lemma 1 (drop across the barrier).}
\begin{equation}
U_1-U_2=\frac{e}{\varepsilon_b}\left[(\sigma-en)d+e(M_e+M_h)\right].
\label{drop}
\end{equation}

\paragraph{Proof.} Gauss's law is $(-\varepsilon\phi')'=\rho$, where $\rho$ includes the bound sheets. Since $U=-e\phi$, it becomes $(\varepsilon U')'=e\rho$. Integrating from $z$ down to the field-free buffer gives
\begin{equation}
-\varepsilon U'(z)=eQ(z),\qquad Q(z)=\int_z^\infty\rho\,dz' .
\label{gauss}
\end{equation}
Positive charge below $z$ therefore makes $U$ rise towards the surface. Let $n_3(z)$ and $p_3(z)$ be the volume densities. Inside the barrier,
\begin{equation}
Q(z)=\sigma-e\int_z^\infty n_3\,dz'+e\int_z^{t+d}p_3\,dz'.
\end{equation}
Integrate this over the barrier. An electron in the buffer lies below every barrier point and contributes the length $d$. One that has leaked to $z'$ contributes $z'-t=d-(t+d-z')$. A leaked hole at $z'$ contributes $z'-t$, and a hole in the cap contributes nothing. Thus
\begin{align}
\int_t^{t+d}Q\,dz&=\sigma d-e(nd-M_e)+eM_h,\\
M_e&=\int_t^{t+d}(t+d-z)\,n_3\,dz,\qquad
M_h=\int_t^{t+d}(z-t)\,p_3\,dz .
\end{align}
Since $U_1-U_2=-\int_t^{t+d}U'\,dz=(e/\varepsilon_b)\int_t^{t+d} Q\,dz$, equation (\ref{drop}) follows.

\paragraph{Lemma 2 (the hole gas pins the valence edge).} For one parabolic hole subband whose edge lies an energy $\epsilon_0$ below the interface valence edge,
\begin{equation}
\Delta_h=\epsilon_0+kT\ln\!\left(e^{p/N_h}-1\right),\qquad
N_h=\frac{m_hkT}{\pi\hbar^2}.
\label{pin}
\end{equation}

\paragraph{Proof.} With spin included, the density of states per area is $m_h/(\pi\hbar^2)$. Integrating the Fermi function over hole energy gives $p=N_h\ln[1+e^{(\Delta_h-\epsilon_0)/kT}]$. Exponentiate, subtract one and take the logarithm.

For $p\ll N_h$, $\Delta_h$ changes by only $kT\ln10$ per decade of density at fixed $\epsilon_0$. For $p\gg N_h$ it grows as $\epsilon_0+\pi\hbar^2p/m_h$. Once holes are present, the valence edge thus stays near the Fermi level. With the electron mass and subband energy, the same relation gives $\Delta_e$ when only one electron subband is occupied. Further occupied subbands lower $\Delta_e$ somewhat at a given density.

\paragraph{Proof of the theorem.} From (\ref{deltas}), $U_1=E_g+\Delta_h$ and $U_2=-\Delta_e$, so
\begin{equation}
U_1-U_2=E_g+\Delta_e+\Delta_h .
\label{bands}
\end{equation}
The AlGaN offsets are absent because both edges are taken in GaN. Following the AlGaN conduction edge instead would add the same offset at both ends, and it would cancel. Insert (\ref{bands}) into (\ref{drop}) and multiply by $\varepsilon_b/(e^2d)$:
\begin{equation}
\frac{\varepsilon_b(E_g+\Delta_e+\Delta_h)}{e^2d}
=\frac{\sigma}{e}-n+\frac{M_e+M_h}{d}.
\end{equation}
Solving for $n$ gives (\ref{full}). Neglecting $\Delta_e$, $\Delta_h$, $M_e$ and $M_h$ gives (\ref{sat}).

Equation (\ref{full}) by itself does not express saturation: without holes it still holds, but $\Delta_h$ is then free to move with the cap thickness. Lemma 2 supplies the missing restriction.

\paragraph{Remark (accuracy).} Without the leakage term, (\ref{full}) and (\ref{sat}) give
\begin{equation}
\frac{n_{\rm sat}-n}{n_{\rm sat}}
=\frac{\Delta_e+\Delta_h}{e\sigma d/\varepsilon_b-E_g}.
\label{error}
\end{equation}
It is therefore not enough that $\Delta_e+\Delta_h$ be small beside the gap. It must be small beside the excess of the polarization drop over the gap. At fixed $\sigma$, a thick barrier brings $n_{\rm sat}$ towards $\sigma/e$. As the excess tends to zero, the leading law loses its relative accuracy, though not steadily: $\Delta_e+\Delta_h$ also falls with the densities, and at finite temperature it can become negative, so that $n$ exceeds $n_{\rm sat}$.

\section{Onset and the density of holes}

\paragraph{Proposition 1 (onset).} To leading order a hole gas can form only if
\begin{equation}
d>d_c=\frac{\varepsilon_bE_g}{e\sigma},
\end{equation}
and it then appears at the cap thickness
\begin{equation}
t_c=\frac{\varepsilon_c(E_g-\varphi_B)}{e^2n_{\rm sat}} .
\label{onset}
\end{equation}

\paragraph{Proof.} Before holes appear, the charge below a point in the cap is $-\sigma+\sigma-en=-en$. By (\ref{gauss}), $U'=e^2n/\varepsilon_c$, so $U_1=\varphi_B+e^2nt/\varepsilon_c$. Lemma 1 without leakage gives $U_1=-\Delta_e+e(\sigma-en)d/\varepsilon_b$. Equating the two expressions and collecting $n$,
\begin{equation}
n=\frac{e\sigma d/\varepsilon_b-\varphi_B-\Delta_e}
{e^2(d/\varepsilon_b+t/\varepsilon_c)} .
\label{nohole}
\end{equation}
Set $\Delta_e=0$ and put this $n$ back into the first expression for $U_1$:
\begin{equation}
U_1=\varphi_B+\left(\frac{e\sigma d}{\varepsilon_b}-\varphi_B\right)
\frac{t}{t+\varepsilon_cd/\varepsilon_b}.
\end{equation}
When an electron gas exists the bracket is positive, so $U_1$ rises steadily with $t$ towards $e\sigma d/\varepsilon_b$. It reaches $E_g$ at finite $t$ only if $e\sigma d/\varepsilon_b>E_g$, which is $d>d_c$. At that point Lemma 1 gives $e(\sigma-en)d/\varepsilon_b=E_g$, or $n=n_{\rm sat}$. The relation $E_g=\varphi_B+e^2n_{\rm sat}t_c/\varepsilon_c$ then gives (\ref{onset}). The falling branch (\ref{nohole}) thus joins the plateau continuously.

\paragraph{Proposition 2 (hole density).} Let $z_h$ be the mean distance of the holes into the cap, with leaked holes counted at zero. Then
\begin{equation}
p(t-z_h)=nt-\frac{\varepsilon_c(E_g+\Delta_h-\varphi_B)}{e^2},
\label{holes}
\end{equation}
and to leading order $p=n_{\rm sat}(1-t_c/t)$.

\paragraph{Proof.} In the cap, $Q(z)=-en+e\int_z^{t+d}p_3\,dz'$. On integration over $0<z<t$, a hole at a distance $x$ above the interface contributes the length $t-x$, and a leaked hole contributes $t$. Hence
\begin{equation}
U_1-\varphi_B=\frac{e^2}{\varepsilon_c}\left[nt-p(t-z_h)\right].
\end{equation}
With $U_1=E_g+\Delta_h$ this is (\ref{holes}). Neglect $z_h$ and $\Delta_h$, set $n=n_{\rm sat}$, divide by $t$ and use (\ref{onset}).

Neutrality requires a surface charge $e(n-p)$. If $\varphi_B$ rises by $\delta$ on the plateau, the leading law changes $p$ by $\varepsilon_c\delta/(e^2t)$ and leaves $n$ alone. The holes screen the electrons from the surface. As $t\to\infty$, $p\to n$ provided $z_h/t\to0$.

\paragraph{Remark (two Fermi levels).} If electrons and holes have separate quasi-Fermi levels $\mu_e$ and $\mu_h$, then $U_2=\mu_e-\Delta_e$ and $U_1=E_g+\mu_h+\Delta_h$. Subtraction replaces $E_g$ in (\ref{full}) and (\ref{sat}) by $E_g-(\mu_e-\mu_h)$. A positive splitting, as under illumination, raises $n$.

\section{Worked example}

Take $\sigma=2.2\,\mu\mathrm{C/cm^2}$, $d=25$ nm, $E_g=3.4$ eV, $\varphi_B=0.9$ eV and relative permittivities 9.5 in the barrier and 10 in GaN. These are rough values for AlGaN/GaN. Densities below are in units of $10^{12}\,\mathrm{cm^{-2}}$. The polarization density is 13.73 and the gap term is 7.14, so
\begin{equation}
n_{\rm sat}=13.73-7.14=6.59,
\end{equation}
or $6.59\times10^{16}\,\mathrm{m^{-2}}$. The critical barrier thickness is 13.0 nm and the leading onset is $t_c=21.0$ nm.

For comparison, the effective-mass Schr\"odinger equations for electrons and holes were solved self-consistently with Poisson's equation on a finite-difference grid at 300 K. The masses are $0.2m_0$ and $1.5m_0$, and the conduction and valence offsets are 0.35 and 0.20 eV. This Hartree model has one parabolic band per carrier. It omits exchange, correlation, alloy disorder and valence-band mixing. It gives:

\begin{center}
\begin{tabular}{ccc}
Cap (nm) & $n$ & $p$\\
5 & 9.40 & 0.00\\
10 & 8.14 & 0.00\\
20 & 6.43 & 0.00\\
30 & 5.99 & 1.33\\
40 & 5.97 & 2.48\\
60 & 5.96 & 3.65\\
80 & 5.95 & 4.23
\end{tabular}
\end{center}

The plateau lies below $n_{\rm sat}$; the leading law is 10.7\% high relative to the computed density at 80 nm. There $\Delta_e=0.241$ eV and $\Delta_h=0.066$ eV. The gap term corresponds to $7.14/3.4=2.10$ per eV, and the leakage term is 0.006, so (\ref{full}) gives
\begin{equation}
n=6.59-2.10\times0.307+0.006=5.95 .
\end{equation}
The finite confinement and Fermi energies account for the difference. When all masses are multiplied by four, $n$ rises to 6.33 (6.34 on a mesh refined at the interfaces, a shift of 0.005) and the excess of the leading law falls to 4\%.

The corrections also shift the onset. Equation (\ref{holes}) with $p=0$, evaluated with $n$ and $\Delta_h$ from the 30 nm cap, gives 23.5 nm. This carries the plateau back to zero hole density. At 300 K the onset is gradual: the computed $p$ is a few hundredths at 22 nm and about 0.3 at 24 nm. At 80 nm the leading hole density is $6.59(1-20.96/80)=4.86$, which is 15\% above the computed 4.23.

The 80 nm calculation without holes gives $n=2.86$. Since $\varepsilon_b/e^2=2.10\times25=52.5$ in units of $10^{12}\,\mathrm{cm^{-2}}\,\mathrm{nm/eV}$, $\varepsilon_c/e^2=52.5\times10/9.5=55.3$. The cap then raises $U_1$ to $0.9+2.86\times80/55.3=5.0$ eV, which puts the valence edge 1.6 eV above the Fermi level, as stated at the start.

\paragraph{Which parameters matter.} With all else fixed, raising the surface barrier by 0.5 eV lowers $n$ by 0.74 under a 10 nm cap, but by 0.001 under an 80 nm cap. The polarization charge and the barrier permittivity matter much more on the plateau: under the 80 nm cap, a 10\% increase in $\sigma$ raises $n$ by 1.27, and a 10\% increase in $\varepsilon_b$ lowers it by 0.71. Raising both AlGaN offsets by 0.2 eV, and so its gap by 0.4 eV, lowers $n$ by only 0.05 to 0.06 at fixed $\sigma$, the last digit depending on the mesh. Had that gap entered (\ref{sat}), the fall would have been $2.10\times0.4=0.84$.

Raising the GaN gap by 0.2 eV lowers $n$ by 0.386, against 0.420 from the leading law. The difference is a feedback. Let $a=\varepsilon_b/(e^2d)$ and treat $\Delta=\Delta_e+\Delta_h$ as a function of $n$, with leakage neglected. Varying (\ref{full}) gives $\delta n=-a(\delta E_g+\Delta'\delta n)$, hence
\begin{equation}
\delta n=-\frac{a\,\delta E_g}{1+a\Delta'} .
\end{equation}
A 40 nm barrier supplies an estimate of $\Delta'$. Its computed density is 8.75, against 9.27 from (\ref{sat}). With $a=2.10\times25/40=1.31$ per eV there, the shortfall corresponds to $\Delta\simeq0.40$ eV. At 25 nm the corresponding value is $(6.59-5.95)/2.10\simeq0.30$ eV. Thus $\Delta'\simeq0.10/2.8\simeq0.036$ eV per density unit, $a\Delta'\simeq0.08$, and the predicted fall is 0.39. The slope is only an estimate, because $\Delta_h$ follows $p$ rather than $n$ and a larger gap lowers $p$ further. Along the gap change itself $\Delta'$ is about 0.043.

\paragraph{A barrier below the critical thickness.} For $d=10$ nm and an 80 nm cap, the polarization drop is $3.4\times10/13.0=2.6$ eV, less than the gap. Equation (\ref{nohole}) with $\Delta_e=0$ gives
\begin{equation}
n\simeq\frac{2.62-0.90}{10/52.5+80/55.3}=1.05 .
\end{equation}
The full calculation gives 1.02 and a negligible hole density. No plateau forms here, and a thicker cap would continue to deplete the electrons.

\section{Real structures and limits of the model}

The chosen polarization charge and barrier thickness are in the usual range for AlGaN/GaN transistors. The undoped 80 nm cap is not: undoped transistor caps are typically a few nanometres thick, well below the onset found here. Thicker p-doped gate caps lie outside this model, which has no dopant charge. Thick-cap double heterostructures designed to contain both gases are the relevant real case. In these, a shared Fermi level cannot be taken for granted. A two-band tunnelling estimate at the Fermi energy, $\exp(-2\int\kappa\,dz)$ with $\hbar\kappa=[2m(E_c-E)(E-E_v)/(E_c-E_v)]^{1/2}$, AlGaN band edges and $m=0.2m_0$, gives about $10^{-41}$ through this barrier. Before holes form the bands are steeper, and the same estimate gives about $10^{-29}$. Direct tunnelling cannot therefore be relied on to establish equilibrium. Nor can thermal generation at 300 K. For midgap traps with a lifetime $\tau=1$ ns and no field enhancement, the rate $n_i/(2\tau)$, with $n_i\approx3\times10^{-10}\,\mathrm{cm^{-3}}$, would need more than $10^{18}$ s to supply the holes from the cap and barrier. The barrier field, about 2 MV/cm before holes form, may shorten this time by many orders of magnitude through trap-assisted tunnelling. The gain depends so strongly on the trap levels and tunnelling masses that no reliable time follows. A contact to the hole gas, held at the same potential as the electron contact, can supply them and keep the Fermi level shared. So can light, though it may split the Fermi levels. Without a source of holes, the lower hole-free density applies instead of the plateau. A splitting $\mu_e-\mu_h=0.5$ eV raises the computed density by 0.97.

The other effects estimated here are smaller for these parameters. A buffer whose bands rise linearly by half the gap over 1 $\mu$m holds negative charge equivalent to 0.09, and $n$ falls by the same amount. Reducing the hole confinement mass to $m_0$ lowers $n$ by 0.02; a second, degenerate hole band raises it by 0.04. At 450 K, with the gap reduced by roughly 0.07 eV, $n$ rises by 0.23.

For exchange, consider an ideal two-dimensional gas with $k_F=\sqrt{2\pi n}$. Summing the interaction $e^2/(2\varepsilon_cq)$ over occupied states of the same spin, seen from the Fermi circle, gives
\begin{equation}
\frac{e^2}{2\varepsilon_c}\int\frac{d^2q}{(2\pi)^2q}
=\frac{e^2}{8\pi^2\varepsilon_c}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta
=\frac{e^2k_F}{2\pi^2\varepsilon_c}=0.056\ \mathrm{eV}.
\end{equation}
Lowering $\Delta_e$ by this amount would raise $n$ by about 0.12 before feedback. The finite width of the electron gas, its temperature and the feedback reduce this shift to about 0.06 at 300 K, in first order on the computed subbands. Exchange among the holes, not included in it, also raises $n$, by 0.02 to 0.03 in the same approximation. The hole gas is dilute on the scale of its Bohr radius ($r_s\approx8$), so correlation, left out here, need not be small beside that figure.

At zero bias under the 80 nm cap, the barrier field averages 1.48 MV/cm and the cap field peaks at about 1.0 MV/cm. Without holes the barrier field there reaches 2.1 MV/cm, and under a 5 nm cap the cap field is 1.7 MV/cm. All these values lie below a rough GaN breakdown field of 3 MV/cm. Applied voltage changes these fields and may also separate the quasi-Fermi levels, so (\ref{sat}) is an equilibrium density and not a limit on the electron density of a biased device.
